# Debugging a numerical check: Silicon–SiO2 interface phonons from two separately treated oxide modes

```python
"""Interface phonons of silicon on SiO2 with two polar oxide modes.

Result under test: treating the modes separately gives
  E_lower = E1*sqrt((eps0+eps_si)/(eps_mid+eps_si))
  E_upper = E2*sqrt((eps_mid+eps_si)/(eps_inf+eps_si))
E1, E2: transverse energies (meV). eps0, eps_mid, eps_inf: oxide relative
permittivity below, between and above its resonances. eps_si: silicon.
The independent check diagonalizes the motion of polarizations in a grid of
cells, coupled by Poisson's equation. Lengths in the grid are in units of 1/q,
where q is the wavevector along the interface.
"""
import numpy as np
from scipy import constants as const
from scipy.signal import find_peaks, peak_widths

E1, E2 = 55.6, 138.0
eps0, eps_mid, eps_inf, eps_si = 3.90, 3.05, 2.50, 11.7
f1, f2 = eps0 - eps_mid, eps_mid - eps_inf
both = [(E1, f1), (E2, f2)]


def secular_energies(background, oscillators, partner, drude=0.0):
    """Roots of eps_oxide(E) + partner = drude/E**2, in meV."""
    x = np.poly1d([1.0, 0.0])
    full = np.poly1d([1.0])
    for energy, _ in oscillators:
        full = full * (energy**2 - x)
    total = ((background + partner) * x - drude) * full
    for j, (energy, strength) in enumerate(oscillators):
        rest = np.poly1d([1.0])
        for k, (other, _) in enumerate(oscillators):
            if k != j:
                rest = rest * (other**2 - x)
        total = total + strength * energy**2 * x * rest
    roots = np.sort(total.roots.real)
    if drude == 0.0:
        roots = roots[1:]  # remove the root x=0 added by multiplying with x
    return np.sqrt(roots)


def grid_modes(background, oscillators, oxide_qt=6.0, drude=0.0, sheet_qd=0.0):
    """Isolated normal modes (meV) and their potentials on the grid nodes."""
    n_si, n_ox, length_si = 160, 120, 8.0
    n = n_si + n_ox
    h = np.r_[np.full(n_si, length_si / n_si), np.full(n_ox, oxide_qt / n_ox)]
    rows = np.arange(n)
    along, normal = np.zeros((n, n + 1)), np.zeros((n, n + 1))
    along[rows, rows] = along[rows, rows + 1] = 0.5
    normal[rows, rows], normal[rows, rows + 1] = -1 / h, 1 / h
    gradient = np.vstack([along, normal])[:, 1:-1]  # potential zero at ends
    weight = np.tile(h, 2)
    in_oxide = np.tile(rows >= n_si, 2)
    eps = np.where(in_oxide, background, eps_si)
    poisson = gradient.T @ ((weight * eps)[:, None] * gradient)
    base = (np.sqrt(weight)[:, None] * gradient)[in_oxide].T
    coupling = np.hstack([e * np.sqrt(f) * base for e, f in oscillators])
    bare = np.repeat([e**2 for e, _ in oscillators], 2 * n_ox)
    if drude > 0:
        column = np.zeros((n - 1, 1))
        node = n_si - 1 - int(round(sheet_qd * n_si / length_si))
        column[node, 0] = np.sqrt(drude)
        coupling = np.hstack([coupling, column])
        bare = np.r_[bare, 0.0]
    matrix = np.diag(bare) + coupling.T @ np.linalg.solve(poisson, coupling)
    values, vectors = np.linalg.eigh((matrix + matrix.T) / 2)
    energies = np.sqrt(np.abs(values))
    gaps = np.r_[np.inf, np.diff(energies), np.inf]
    isolated = (gaps[:-1] > 1e-3) & (gaps[1:] > 1e-3)
    potential = np.linalg.solve(poisson, coupling @ vectors[:, isolated])
    return energies[isolated], potential


# Separate treatment, each against a grid with only one active oscillator
lower = E1 * np.sqrt((eps0 + eps_si) / (eps_mid + eps_si))
upper = E2 * np.sqrt((eps_mid + eps_si) / (eps_inf + eps_si))
grid_lower, _ = grid_modes(eps_mid, [(E1, f1)])
grid_upper, _ = grid_modes(eps_inf, [(E2, f2)])
assert len(grid_lower) == 1 and len(grid_upper) == 1
assert abs(grid_lower[0] - lower) < 1e-3
assert abs(grid_upper[0] - upper) < 1e-3
assert round(lower) == 57 and round(upper) == 141

# Both oscillators together
coupled = secular_energies(eps_inf, both, eps_si)
grid_both, potential = grid_modes(eps_inf, both)
assert len(grid_both) == 2
assert np.allclose(grid_both, coupled, atol=1e-3, rtol=0)
interface = 159
for column in potential.T:
    assert abs(column[interface - 20] / column[interface] - np.exp(-1)) < 1e-3
    assert abs(column[interface + 20] / column[interface] - np.exp(-1)) < 1e-3

# Error of separation, tested on the grid energies
A = eps_inf + eps_si
D = E1**2 * f1 * f2 / (A * (A + f2))
X1, X2 = lower**2, upper**2
x_minus, x_plus = grid_both**2
assert x_minus < X1 < X2 < x_plus
assert abs(x_minus * x_plus / (X1 * X2) - 1) < 1e-5
assert abs((x_minus + x_plus - X1 - X2) / D - 1) < 0.01
assert abs((x_plus - X2) / (D * X2 / (X2 - x_minus)) - 1) < 0.01
assert abs((X1 - x_minus) / (D * X1 / (x_plus - X1)) - 1) < 0.01

wrong_lower = E1 * np.sqrt((eps0 + eps_si) / (eps_inf + eps_si))

# Sensitivity to the rough permittivities
eps_optical = 2.1
upper_optical = E2 * np.sqrt((eps_mid + eps_si) / (eps_optical + eps_si))
mid_values = (2.85, 3.25)
lower_range = [E1 * np.sqrt((eps0 + eps_si) / (m + eps_si)) for m in mid_values]
upper_range = [E2 * np.sqrt((m + eps_si) / (eps_inf + eps_si)) for m in mid_values]

# Wavevector: electron at the band edge absorbs one interface phonon
mass_ratio = 0.19
mass = mass_ratio * const.m_e
meV = 1e-3 * const.e
q = np.sqrt(2 * mass * np.array([lower, upper]) * meV) / const.hbar

# Ideal metal gate behind a thin oxide
oxide_nm = 2.0
gated = []
for j in range(2):
    qt = q[j] * oxide_nm * 1e-9
    formula = secular_energies(eps_inf, both, eps_si * np.tanh(qt))
    grid, _ = grid_modes(eps_inf, both, oxide_qt=qt)
    assert len(grid) == 2 and np.allclose(grid, formula, atol=3e-3, rtol=0)
    gated.append(formula[j])

# Inversion electrons as a free sheet, at the interface and inside silicon
sheet_cm2, depth_nm, valleys = 5e12, 1.5, 2
density = sheet_cm2 * 1e4
drude = (const.hbar**2 * const.e**2 * density * q[0]
         / (const.epsilon_0 * mass) / meV**2)
sheet_modes = secular_energies(eps_inf, both, eps_si, drude)
grid_sheet, _ = grid_modes(eps_inf, both, drude=drude)
assert len(grid_sheet) == 3
assert np.allclose(grid_sheet, sheet_modes, atol=5e-3, rtol=0)
deep_modes, _ = grid_modes(eps_inf, both, drude=drude,
                           sheet_qd=q[0] * depth_nm * 1e-9)
assert len(deep_modes) == 3
k_fermi = np.sqrt(2 * np.pi * density / valleys)
pair_edge = const.hbar**2 * (q[0]**2 + 2 * q[0] * k_fermi) / (2 * mass) / meV
assert pair_edge > lower

# Phonon damping: peaks of the interface loss function
damping = 5.0
energy = np.arange(20.0, 180.0, 0.01)
eps_damped = eps_inf + sum(
    f * e**2 / (e**2 - energy**2 - 1j * damping * energy) for e, f in both)
loss = np.imag(-1 / (eps_si + eps_damped))
peaks, _ = find_peaks(loss)
assert len(peaks) == 2
widths = peak_widths(loss, peaks, rel_height=0.5)[0] * 0.01
assert np.allclose(energy[peaks], coupled, atol=0.3, rtol=0)
assert np.allclose(widths, damping, atol=0.3, rtol=0)

# Retardation: small parameter eps_si*(omega/(c*q))**2
omega = np.array([lower, upper]) * meV / const.hbar
retardation = eps_si * (omega / (const.c * q))**2
assert retardation.max() < 1e-3

print(f"Transverse energies: {E1:.1f}, {E2:.1f} meV")
print(f"Oxide permittivity low, middle, high: {eps0:.2f}, {eps_mid:.2f}, {eps_inf:.2f}")
print(f"Silicon permittivity: {eps_si:.1f}")
print(f"Strengths f1, f2: {f1:.2f}, {f2:.2f}")
print(f"Energy ratios, separate: {lower/E1:.5f}, {upper/E2:.5f}")
print(f"Separate lower mode: {lower:.3f} meV")
print(f"Separate upper mode: {upper:.3f} meV")
print(f"Coupled modes, secular equation: {coupled[0]:.3f}, {coupled[1]:.3f} meV")
print(f"Coupled modes, grid: {grid_both[0]:.3f}, {grid_both[1]:.3f} meV")
print(f"Sum difference D: {D:.3f} meV^2")
print(f"Separate minus coupled, lower: {lower-coupled[0]:+.4f} meV")
print(f"Separate minus coupled, upper: {upper-coupled[1]:+.4f} meV")
print(f"Lower mode if eps_inf is wrongly used: {wrong_lower:.2f} meV")
print(f"Upper mode if eps_inf = {eps_optical:.1f}: {upper_optical:.2f} meV")
for m, a, b in zip(mid_values, lower_range, upper_range):
    print(f"Separate modes if eps_mid = {m:.2f}: {a:.2f}, {b:.2f} meV")
print(f"Electron mass: {mass_ratio:.2f} free-electron masses")
print(f"Wavevectors for absorption: {q[0]*1e-9:.3f}, {q[1]*1e-9:.3f} 1/nm")
print(f"Potential decay lengths 1/q: {1e9/q[0]:.2f}, {1e9/q[1]:.2f} nm")
print(f"Gate example, oxide thickness: {oxide_nm:.1f} nm")
print(f"Modes with ideal gate: {gated[0]:.2f}, {gated[1]:.2f} meV")
print(f"Electron sheet density: {sheet_cm2:.1e} cm^-2")
print(f"Valleys in the sheet: {valleys}")
print("Three modes, sheet at interface: "
      + ", ".join(f"{v:.2f}" for v in sheet_modes) + " meV")
print(f"Three modes, sheet {depth_nm:.1f} nm deep: "
      + ", ".join(f"{v:.2f}" for v in deep_modes) + " meV")
print(f"Wavevector used for sheet: {q[0]*1e-9:.3f} 1/nm")
print(f"Single-particle continuum edge (0 K): {pair_edge:.1f} meV")
print(f"Damping width put in: {damping:.1f} meV")
print(f"Loss peaks: {energy[peaks[0]]:.2f}, {energy[peaks[1]]:.2f} meV")
print(f"Loss peak widths: {widths[0]:.2f}, {widths[1]:.2f} meV")
print(f"Retardation parameters: {retardation[0]:.1e}, {retardation[1]:.1e}")
print("OK")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 124, in <module>
    formula = secular_energies(eps_inf, both, eps_si * np.tanh(qt))
              ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 28, in secular_energies
    total = ((background + partner) * x - drude) * full
            ~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~^~~~~~~~
ValueError: operands could not be broadcast together with shapes (2,) (3,)
```

Diagnosis: The fault was in the program, not in the physics: for the gated oxide, the permittivity passed to the root finder is a numpy number, and a product with the numpy number on the left and the polynomial on the right gives a plain array, which cannot then be multiplied as a polynomial. The polynomial now stands on the left in these products, so the result remains a polynomial for either kind of number. No formula, tested quantity, input or tolerance is changed.

Diff:

```diff
@@ -22,15 +22,16 @@
 def secular_energies(background, oscillators, partner, drude=0.0):
     """Roots of eps_oxide(E) + partner = drude/E**2, in meV."""
+    # The polynomial stands left of each number, so products stay polynomials
     x = np.poly1d([1.0, 0.0])
     full = np.poly1d([1.0])
     for energy, _ in oscillators:
-        full = full * (energy**2 - x)
-    total = ((background + partner) * x - drude) * full
+        full = full * (x * (-1.0) + energy**2)
+    total = (x * (background + partner) - drude) * full
     for j, (energy, strength) in enumerate(oscillators):
         rest = np.poly1d([1.0])
         for k, (other, _) in enumerate(oscillators):
             if k != j:
-                rest = rest * (other**2 - x)
-        total = total + strength * energy**2 * x * rest
+                rest = rest * (x * (-1.0) + other**2)
+        total = total + x * (strength * energy**2) * rest
     roots = np.sort(total.roots.real)
     if drude == 0.0:
```

After the repair:

```
Transverse energies: 55.6, 138.0 meV
Oxide permittivity low, middle, high: 3.90, 3.05, 2.50
Silicon permittivity: 11.7
Strengths f1, f2: 0.85, 0.55
Energy ratios, separate: 1.02841, 1.01918
Separate lower mode: 57.180 meV
Separate upper mode: 140.647 meV
Coupled modes, secular equation: 57.168, 140.677 meV
Coupled modes, grid: 57.168, 140.677 meV
Sum difference D: 6.900 meV^2
Separate minus coupled, lower: +0.0119 meV
Separate minus coupled, upper: -0.0294 meV
Lower mode if eps_inf is wrongly used: 58.28 meV
Upper mode if eps_inf = 2.1: 142.67 meV
Separate modes if eps_mid = 2.85: 57.57, 139.69 meV
Separate modes if eps_mid = 3.25: 56.80, 141.60 meV
Electron mass: 0.19 free-electron masses
Wavevectors for absorption: 0.534, 0.837 1/nm
Potential decay lengths 1/q: 1.87, 1.19 nm
Gate example, oxide thickness: 2.0 nm
Modes with ideal gate: 57.48, 140.84 meV
Electron sheet density: 5.0e+12 cm^-2
Valleys in the sheet: 2
Three modes, sheet at interface: 55.11, 111.74, 145.53 meV
Three modes, sheet 1.5 nm deep: 56.49, 96.15, 141.37 meV
Wavevector used for sheet: 0.534 1/nm
Single-particle continuum edge (0 K): 142.1 meV
Damping width put in: 5.0 meV
Loss peaks: 57.11, 140.65 meV
Loss peak widths: 4.96, 4.98 meV
Retardation parameters: 3.4e-06, 8.5e-06
OK
```
